# Flux-averaged specularity of a rough wall for isotropic phonons

## Problem

Phonons in a thin crystal film strike a rough wall. Treat them as scalar waves of a single wavenumber \(k=2\pi/\lambda\). The wall height \(h\), measured from the mean plane, has a Gaussian distribution with zero mean and rms value \(\sigma\). It varies along the wall over a correlation length \(L\), with \(kL\gg1\) and gentle slopes, so that each patch reflects like a small flat mirror at its own height. This is the Kirchhoff approximation. Shadowing of one part of the wall by another is ignored.

(a) Find the fraction \(p(\theta)\) of the energy arriving at angle \(\theta\) from the wall normal that leaves as a specular wave.

(b) The phonons arrive isotropically from the half space above the wall. Find the fraction \(P\) of the total striking flux that is reflected specularly.

(c) Evaluate \(P\) for \(\lambda=20\) nm and \(\sigma=1\) nm, values suited to a NaCl film near 2 K, and judge how far the model can be trusted there.

## First estimate by scaling

A patch raised by \(h\) shortens the path of the reflected wave. Only the wavevector component along the normal, \(k\cos\theta\), matters, and the wave covers the height twice. The phase therefore varies over the wall by about \(2k\sigma\cos\theta\). Its square is \(a\cos^2\theta\), with

\[
a=4k^2\sigma^2=\frac{16\pi^2\sigma^2}{\lambda^2}.
\]

A wall is smooth or rough according to whether this squared phase is small or large.

If \(a\ll1\), the phase is small at every angle. The lost fraction should be of the order of the squared phase, \(a\cos^2\theta\). Flux striking a wall has a mean \(\cos^2\theta\) of one half, as shown below, which suggests \(P\approx1-a/2\).

If \(a\gg1\), only phonons with \(a\cos^2\theta\lesssim1\) see a smooth wall. These are grazing phonons with \(\cos\theta\lesssim1/\sqrt a\). The flux arriving with \(\cos\theta\) below a value \(\mu_c\) is a fraction \(\mu_c^2\) of the total, so \(P\approx1/a\).

In the example \(k=0.3142\) rad/nm and \(a=4(0.3142)^2(1)^2=0.395\). The smooth-wall estimate gives \(P\approx1-0.197=0.80\).

## Solution

### Specularity at one angle

Let \(z\) point from the wall into the crystal, and let the time factor be \(e^{-i\omega t}\). With \(k_z=k\cos\theta\), the incoming wave varies as \(e^{-ik_zz}\) and the reflected wave as \(r\,e^{ik_zz}\). For a flat mirror at \(z=h\) where the normal derivative vanishes,

\[
-ik_ze^{-ik_zh}+ik_z\,r\,e^{ik_zh}=0
\quad\Rightarrow\quad r=e^{-2ik_zh}.
\]

If instead the field vanishes at the mirror, \(r=-e^{-2ik_zh}\). The sign is common to all patches and drops out of the energy.

The specular wave is the part of the reflected field that keeps the incoming wavevector along the wall. Its amplitude is the mean of \(r\) over the wall, which for a large wall equals the average over the height distribution. With \(Q=2k_z\),

\[
\langle e^{-iQh}\rangle=\int_{-\infty}^{\infty}\frac{dh}{\sigma\sqrt{2\pi}}
\exp\!\left(-\frac{h^2}{2\sigma^2}-iQh\right).
\]

Completing the square turns the exponent into

\[
-\frac{(h+iQ\sigma^2)^2}{2\sigma^2}-\frac{Q^2\sigma^2}{2}.
\]

The shifted Gaussian still integrates to one, since the integrand is analytic and vanishes at large \(|h|\). Hence \(\langle e^{-iQh}\rangle=e^{-Q^2\sigma^2/2}\). Energy goes as the squared amplitude, which doubles the exponent:

\[
p(\theta)=e^{-Q^2\sigma^2}=e^{-4k^2\sigma^2\cos^2\theta}=e^{-a\cos^2\theta}.
\]

The remaining fraction \(1-p\) is scattered into other directions.

### The weight of each angle

Write \(\mu=\cos\theta\). Isotropic phonons have equal numbers per solid angle, \(d\Omega=\sin\theta\,d\theta\,d\phi=d\mu\,d\phi\) after the limits are put in increasing order. Those that strike unit area of wall in a time \(dt\) come from a slanted column of length \(v\,dt\) and volume \(v\mu\,dt\). The striking flux is therefore proportional to \(\mu\,d\mu\). Since \(\int_0^1\mu\,d\mu=1/2\), the normalized weight is \(2\mu\,d\mu\).

Two facts used in the estimate follow at once: the mean of \(\mu^2\) is \(\int_0^12\mu^3d\mu=1/2\), and the fraction of flux below \(\mu_c\) is \(\int_0^{\mu_c}2\mu\,d\mu=\mu_c^2\).

### The average

With \(u=\mu^2\) and \(du=2\mu\,d\mu\),

\[
P=\int_0^12\mu\,e^{-a\mu^2}d\mu=\int_0^1e^{-au}\,du
=\frac{1-e^{-a}}{a}.
\]

The weight supplies just the factor that makes the integral elementary: \(\cos^2\theta\) is uniformly distributed in the striking flux.

A direct count tests the weight without assuming it. Phonons were placed at random in a layer as deep as the distance each one travels, with isotropic directions. The chance of reaching the wall should be \(\tfrac12\int_0^1\mu\,d\mu=1/4\). Of 2,000,000 phonons, 501,423 arrived, and the mean of \(e^{-a\mu^2}\) over these arrivals was 0.8263. The formula gives

\[
P=\frac{1-0.6738}{0.3948}=0.826.
\]

Two other averages answer different questions. Normal incidence alone gives \(e^{-a}=0.674\), which is too low because oblique phonons see a smoother wall. Averaging over the phonons present in a volume uses the weight \(d\mu\); with \(t=\sqrt a\,\mu\),

\[
\int_0^1e^{-a\mu^2}d\mu=\frac{1}{\sqrt a}\int_0^{\sqrt a}e^{-t^2}dt
=\frac{\sqrt\pi\,\mathrm{erf}(\sqrt a)}{2\sqrt a}=0.883.
\]

This is too high for the flux, because it gives too much weight to grazing phonons, which strike the wall less often.

## Comparison of estimate and solution

For small \(a\), expanding the exponential gives

\[
P=\frac1a\left(a-\frac{a^2}{2}+\frac{a^3}{6}-\dots\right)=1-\frac a2+\frac{a^2}{6}-\dots
\]

For large \(a\), \(e^{-a}\) is negligible and \(P\to1/a\). Both scaling estimates thus have the right coefficient. They are also bounds. Since \(e^{-au}>1-au\) for \(au>0\), integration over \(u\) gives \(P>1-a/2\). Since \(1-e^{-a}<1\), \(P<1/a\), and \(P<1\) because \(p<1\) for all but grazing incidence. At \(\lambda=20\) nm:

| \(\sigma\) (nm) | \(a\) | \(1-a/2\) | \(P\) | \(\min(1,1/a)\) |
|---|---|---|---|---|
| 0.5 | 0.099 | 0.951 | 0.952 | 1 |
| 1.0 | 0.395 | 0.803 | 0.826 | 1 |
| 2.0 | 1.579 | 0.210 | 0.503 | 0.633 |
| 4.0 | 6.317 | below 0 | 0.158 | 0.158 |

For \(\sigma=1\) nm the estimate is low by 0.024 (from unrounded values), or 3% of \(P\). Near \(a=1.6\) neither estimate is good and the full formula is needed. At \(\sigma=4\) nm a normally incident wave keeps only 0.2% of its energy in the specular beam, yet 16% of the isotropic flux is still specular.

To see which angles supply this part, find the angle \(\theta_m\) beyond which half of the specular flux arrives. With \(u_m=\cos^2\theta_m\),

\[
\int_0^{u_m}e^{-au}du=\frac{1-e^{-au_m}}{a}=\frac{1-e^{-a}}{2a}
\quad\Rightarrow\quad
\cos^2\theta_m=-\frac1a\ln\frac{1+e^{-a}}{2}.
\]

For the incident flux the corresponding angle is \(45^\circ\). For \(\sigma=1\) nm, \(\theta_m=47.8^\circ\), so the wall moves this dividing angle by less than \(3^\circ\). For \(\sigma=4\) nm the formula gives \(\cos^2\theta_m=0.109\) and \(\theta_m\approx71^\circ\): half of the specular flux now arrives within about \(19^\circ\) of the wall plane.

## How far the number can be trusted

### Finite correlation length

For small heights the loss can be found without the local-mirror picture. Let \(\mathbf K\) and \(\mathbf K'\) be the incoming and scattered wavevectors along the wall, \(k_z'=\sqrt{k^2-K'^2}\), and \(h_{\mathbf q}\) the Fourier amplitude of the height at \(\mathbf q=\mathbf K'-\mathbf K\).

If the field vanishes on the wall, the flat-wall field is \(u_0=-2i\sin(k_zz)e^{i\mathbf K\cdot\mathbf r}\). To first order the correction must satisfy \(u_1(0)=-h\,\partial_zu_0(0)=2ik_zh\,e^{i\mathbf K\cdot\mathbf r}\). The scattered amplitude is \(B=2ik_zh_{\mathbf q}\).

If the normal derivative vanishes, \(u_0=2\cos(k_zz)e^{i\mathbf K\cdot\mathbf r}\), and the condition at \(z=h\) is \(\partial_zu-\nabla h\cdot\nabla u=0\). To first order,

\[
\partial_zu_1(0)=-h\,\partial_z^2u_0(0)+\nabla h\cdot\nabla u_0(0)
=(2k_z^2h+2i\mathbf K\cdot\nabla h)e^{i\mathbf K\cdot\mathbf r}.
\]

In Fourier form \(\nabla h\to i\mathbf q\,h_{\mathbf q}\), so

\[
ik_z'B=2\left[k_z^2-\mathbf K\cdot(\mathbf K'-\mathbf K)\right]h_{\mathbf q}
=2(k^2-\mathbf K\cdot\mathbf K')h_{\mathbf q}.
\]

The energy scattered, relative to that arriving, is \(|B|^2k_z'/k_z\). Let \(W(\mathbf q)\) be the roughness spectrum, with \(\int W\,d^2q=\sigma^2\). Energy conservation gives the specular loss as the integral over propagating \(\mathbf K'\) of

\[
4k_zk_z'W\ \ (\text{zero field}),\qquad
\frac{4(k^2-\mathbf K\cdot\mathbf K')^2}{k_zk_z'}W\ \ (\text{zero derivative}).
\]

For large \(kL\), \(W\) is concentrated at \(\mathbf K'=\mathbf K\). Away from grazing both losses become \(4k_z^2\sigma^2=a\cos^2\theta\), the small-\(a\) Kirchhoff result, whose flux average is \(a/2\). For a height correlation \(\sigma^2e^{-r^2/L^2}\), numerical integration at \(kL=40\) gives flux-averaged losses within 2% of \(a/2\) for both walls.

With \(L=20\) nm, \(kL=6.3\) and the losses are 0.88 and 1.17 times \(a/2\). As \(a/2=0.197\), \(P\) would rise by about 0.02 or fall by about 0.03, depending on the boundary condition. These shifts are first order in \(a\) and therefore rough.

### Thermal spectrum

At 2 K, with a sound speed of 3.0 km/s, the chosen phonon has a frequency of 150 GHz and \(x=\hbar\omega/k_BT=3.6\). For a small temperature difference, the spectral heat flux is weighted by the density of states (\(x^2\)), the energy (\(x\)) and the temperature derivative of the Bose occupation, together \(x^4e^x/(e^x-1)^2\). This weight peaks at \(x=3.83\), close to the chosen phonon. Yet the thermal average of \(P\) is 0.72, not 0.83.

The reason is the long high-frequency tail. Using \(e^x/(e^x-1)^2=\sum_n n\,e^{-nx}\),

\[
\int_0^\infty\frac{x^me^x}{(e^x-1)^2}dx=m!\sum_{n\ge1}\frac1{n^m},
\]

so the weighted mean of \(x^2\) is close to \(6!/4!=30\); the sums reduce it to 28. The chosen phonon has \(x^2=13\). Because \(a\propto x^2\), the mean \(a\) is about 0.86, more than twice the value used above.

### Polarization and sound speed

Take rough speeds of 4.5 km/s for longitudinal and 2.6 km/s for transverse waves. At the same 150 GHz the slower wave has the larger \(k=\omega/v\), and \(P\) is 0.92 for longitudinal and 0.78 for transverse phonons. The density of states per mode goes as \(1/v^3\) and the flux as \(v\) times that, or \(1/v^2\). With two transverse modes the average is 0.80. These rough speeds have a Debye mean of 2.9 km/s rather than 3.0, so part of the drop from 0.83 comes from the choice of speeds.

A wall can also convert one polarization into the other. A longitudinal wave leaving as a transverse one keeps its wavevector along the wall, and \(Q\) becomes \(k_{z,L}+k_{z,T}\), the sum of the two normal components. If all longitudinal energy were converted, its coherent fraction would be 0.80 instead of 0.92. The actual degree of conversion is not computed here.

Sound speed also depends on direction in a crystal. As a measure, a speed 10% lower or higher at fixed frequency gives \(P=0.79\) or 0.85. The transverse speeds in NaCl vary with direction by somewhat more than this.

### Use in a film conductivity

\(P\) is a property of one encounter with the wall. Heat flow along a film depends on many encounters. Let the film have thickness \(d\), two equal walls and bulk mean free path \(\Lambda\), and let diffusely scattered phonons carry no net heat along it. Follow a phonon backwards from a point at distance \(z_0\) from the wall it came from. It meets that wall after a path \(z_0/\mu\), then a wall after each further \(d/\mu\). Each encounter multiplies its memory by \(p\), and the bulk reduces it by \(e^{-s/\Lambda}\) over a path \(s\). With \(E=e^{-d/(\Lambda\mu)}\) and \(e_0=e^{-z_0/(\Lambda\mu)}\), the effective path divided by \(\Lambda\) is

\[
1-e_0+\sum_{n\ge1}p^ne_0E^{n-1}(1-E)
=1-e_0\frac{1-p}{1-pE}.
\]

Averaging \(e_0\) over \(0<z_0<d\) gives \((\Lambda\mu/d)(1-E)\), so the path factor is

\[
g(\mu)=1-\frac{\Lambda\mu}{d}\,\frac{(1-p)(1-E)}{1-pE}.
\]

Conduction along the film weights directions by the squared velocity component along it, proportional to \(1-\mu^2\). The ratio of film to bulk conductivity is therefore \(\int_0^1\tfrac32(1-\mu^2)g\,d\mu\).

For \(d=200\) nm and \(\Lambda=20{,}000\) nm, this ratio is 0.47 with \(p(\theta)\) but 0.20 with the constant \(P=0.826\) at every angle. Both values use the same film and the same wall flux fraction.

These ratios compare two uses of \(p\) in a model with fully diffuse scattering; they do not predict the conductivity of this film. The wall of this problem changes the wavevector along it by only about \(2/L\) when \(a\) is small (rms value for the Gaussian correlation above); at normal incidence this grows to about \(2\sqrt a/L\) for large \(a\). When this change is small compared with \(k\), a non-specular phonon therefore leaves close to the specular direction and keeps most of its heat current. For a given \(p(\theta)\), the true ratio is then higher than the diffuse model gives, and it approaches one as \(L\) grows.

The difference between 0.47 and 0.20 comes from grazing phonons. Put \(\delta=d/(\Lambda\mu)\ll1\). Then \(E\approx1-\delta\), and for \(p\) near one \(g\approx\delta/(1-p+\delta)\). With \(1-p\approx a\mu^2\),

\[
g\approx\frac{1}{1+a\Lambda\mu^3/d}.
\]

Phonons with \(\mu\) below \((d/a\Lambda)^{1/3}=(0.01/0.395)^{1/3}\approx0.29\) keep most of their bulk path. Counting them at their full bulk path and leaving out all others gives a rough ratio of \(\tfrac32(0.29)=0.44\). This counts the first group too high and neglects the second, and the two errors partly cancel. A constant \(P\) removes this nearly loss-free group.

The film value is also less secure than \(P\), since it rests on the grazing angles where the local-mirror picture is weakest. For the zero-derivative wall the first-order loss contains \(1/k_z\) and grows towards grazing, where \(a\cos^2\theta\) vanishes. For the zero-field wall it does vanish, but only in proportion to \(k_z\) instead of \(k_z^2\). With \(L=20\) nm, using these first-order losses in the diffuse film model leaves the ratio near 0.47 for the zero-field wall but roughly halves it for the zero-derivative wall, whose grazing phonons are no longer nearly loss-free. That loss exceeds one for \(\mu\) below about 0.015 and must be capped there; the ratio lies between 0.22 and 0.25, depending on how this is done.

### The real film

The sound speeds are rough values for NaCl. The roughness, correlation length and bulk mean free path are round choices; in a large, pure crystal at 2 K the mean free path can be much longer. A real surface may also have steps, damage or adsorbed water, which a single Gaussian height distribution does not describe. Among the effects sized here for the flux fraction itself, the thermal spectrum matters most, lowering it from 0.83 to 0.72 for a single speed of 3.0 km/s, and to about 0.69 when combined with the two polarizations. In the film model with fully diffuse scattering, replacing the Kirchhoff \(p(\theta)\) by its flux average changes the conductivity by a factor of 2.3. For a wall with \(kL\gg1\), the heat still carried by non-specular phonons must also be counted.

## Calculated quantities

```
EXAMPLE INPUTS (rough values, regime of NaCl near 2 K)
phonon wavelength = 20.0 nm
rms wall height sigma = 1.0 nm
wall correlation length = 20.0 nm
mean sound speed = 3.0 km/s
longitudinal sound speed = 4.5 km/s
transverse sound speed = 2.6 km/s
temperature = 2.0 K
film thickness = 200 nm
bulk mean free path = 20000 nm
MAIN RESULT
wavenumber k = 0.3142 rad/nm
a = 4 k^2 sigma^2 = 0.3948 (no unit)
flux-averaged specularity P = 0.8262 (no unit)
small-a series to a^2 = 0.8286 (no unit)
normal-incidence value exp(-a) = 0.6738 (no unit)
density average = 0.8826 (no unit)
half of specular flux beyond angle = 47.81 degrees
ROUGHNESS TABLE: sigma (nm), a, exp(-a), P, density average
0.5 nm  0.0987  9.060e-01  0.9522  0.9681
1.0 nm  0.3948  6.738e-01  0.8262  0.8826
2.0 nm  1.5791  2.062e-01  0.5027  0.6520
4.0 nm  6.3165  1.806e-03  0.1580  0.3525
COUNTING TEST
phonons launched = 2000000, reaching wall = 501423
counted P at example a = 0.8263
SIZE OF NEGLECTED EFFECTS
phonon frequency = 150.0 GHz
phonon energy over kB T = 3.599 (no unit)
thermal maximum at energy over kB T = 3.830 (no unit)
P averaged over thermal spectrum = 0.7176 (no unit)
Debye mean of the two speeds = 2.886 km/s
P longitudinal = 0.9172, transverse = 0.7778
P averaged over polarizations = 0.7977 (no unit)
longitudinal, full mode conversion = 0.7997 (no unit)
P, speed 10% lower = 0.7915, 10% higher = 0.8533
k times correlation length = 6.283 (no unit)
first-order loss over a/2, zero field = 0.8840
first-order loss over a/2, zero slope = 1.1723
film/bulk conductivity, p(theta) = 0.4671 (no unit)
film/bulk conductivity, constant P = 0.2005 (no unit)
```
